# Energy-Integrated X-ray Scattering, Pair Density and the Single-Determinant Inelastic Formula: test program

```python
"""
Result under test: X-ray scattering integrated over energy loss at fixed q is
    S_tot(q) = <0| rho_q^dagger rho_q |0> = N + sum over u of I(u) exp(i q u),
with rho_q = sum_j exp(i q.r_j) and I(u) the distribution of separations of
ordered electron pairs. For one determinant the inelastic part is
    S_inel(q) = N - sum_ij |f_ij|^2,   f_ij = <i|exp(i q.r)|j>,
where i, j run over the occupied spin orbitals.
Rydberg units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha; lengths in bohr,
energies in Ry. S is dimensionless (scattering of one free electron = 1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn
from pyscf import gto, scf, fci, ao2mo

bohr = const.physical_constants["Bohr radius"][0]
r_e = const.physical_constants["classical electron radius"][0]
rydberg_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
c_light = 2.0 / const.fine_structure

# ---------------------------------------------------------------------------
# Lattice model: two spin-up fermions and one spin-down fermion on a line.
# Particles 1 and 2 are antisymmetrized; particle 3 has the other spin.
# ---------------------------------------------------------------------------
L = 7
site = np.arange(L)
h_one = (2.0 * np.eye(L) - np.eye(L, k=1) - np.eye(L, k=-1)
         + np.diag(0.1 * (site - 2.7) ** 2))
one = np.eye(L)
h_sum = (np.kron(np.kron(h_one, one), one) + np.kron(np.kron(one, h_one), one)
         + np.kron(np.kron(one, one), h_one))
pos = [p.ravel() for p in np.meshgrid(site, site, site, indexing="ij")]
pairs = [(0, 1), (0, 2), (1, 2)]
repulsion = sum(3.0 / (1.0 + abs(pos[j] - pos[k])) for j, k in pairs)
columns = []
for a in range(L):
    for b in range(a + 1, L):
        for d in range(L):
            v = np.zeros((L, L, L))
            v[a, b, d], v[b, a, d] = np.sqrt(0.5), -np.sqrt(0.5)
            columns.append(v.ravel())
antisym = np.array(columns).T
q_lat = 0.9
rho_lat = sum(np.exp(1j * q_lat * p) for p in pos)


def lattice_scattering(with_repulsion):
    """Total and inelastic strength from the explicit sum over final states."""
    ham = h_sum + np.diag(repulsion) * float(with_repulsion)
    energy, vec = np.linalg.eigh(antisym.T @ ham @ antisym)
    assert energy[1] - energy[0] > 1e-2      # nondegenerate ground state
    states = antisym @ vec
    strength = abs(states.T @ (rho_lat * states[:, 0])) ** 2
    return strength.sum(), strength[1:].sum(), states[:, 0]


def exchange_formula(psi):
    """N minus the exchange sum built from the one-particle density matrices."""
    t = psi.reshape(L, L, L)
    gamma_up = 2.0 * np.einsum("abc,dbc->ad", t, t)
    gamma_down = np.einsum("abc,abd->cd", t, t)
    phase = np.exp(1j * q_lat * (site[:, None] - site[None, :]))
    return 3.0 - np.sum((gamma_up ** 2 + gamma_down ** 2) * phase).real


tot_int, inel_int, psi_int = lattice_scattering(True)
separation = np.zeros(2 * L - 1)
for j, k in pairs:
    for s in (1, -1):
        np.add.at(separation, s * (pos[j] - pos[k]) + L - 1, psi_int ** 2)
u = np.arange(-(L - 1), L)
tot_pair = 3.0 + np.sum(separation * np.exp(1j * q_lat * u)).real
assert abs(separation.sum() - 6.0) < 1e-10
assert abs(tot_int - tot_pair) < 1e-10

tot_free, inel_free, psi_free = lattice_scattering(False)
orb = np.linalg.eigh(h_one)[1]
f_lat = orb.T @ (np.exp(1j * q_lat * site)[:, None] * orb)
inel_det = 3.0 - np.sum(abs(f_lat[:2, :2]) ** 2) - abs(f_lat[0, 0]) ** 2
inel_empty = np.sum(abs(f_lat[2:, :2]) ** 2) + np.sum(abs(f_lat[1:, 0]) ** 2)
assert abs(inel_free - inel_det) < 1e-10
assert abs(inel_free - inel_empty) < 1e-10
assert abs(exchange_formula(psi_free) - inel_free) < 1e-10
inel_wrong = exchange_formula(psi_int)
assert abs(inel_wrong - inel_int) > 1e-3     # a correlated state needs P2

# ---------------------------------------------------------------------------
# Hydrogen with a discretized continuum: closure, energy sum rule, and the
# difference between a measurement at fixed q and one at fixed angle.
# ---------------------------------------------------------------------------
step, n_r, l_max, q_h = 0.05, 300, 16, 2.0
r = step * np.arange(1, n_r + 1)
photon_energies = (500.0, 1000.0)
fixed_q, mean_loss = 0.0, 0.0
fixed_angle = {w: 0.0 for w in photon_energies}
for l in range(l_max + 1):
    diagonal = 2.0 / step ** 2 - 2.0 / r + l * (l + 1) / r ** 2
    energy, vec = eigh_tridiagonal(diagonal, -np.ones(n_r - 1) / step ** 2)
    if l == 0:
        ground_energy, ground = energy[0], vec[:, 0].copy()
        energy, vec = energy[1:], vec[:, 1:]  # leave out elastic scattering
    loss = energy - ground_energy
    strength = (2 * l + 1) * (vec.T @ (spherical_jn(l, q_h * r) * ground)) ** 2
    fixed_q += strength.sum()
    mean_loss += np.sum(loss * strength)
    for w in photon_energies:
        k1 = w / c_light
        cos_angle = 1.0 - q_h ** 2 / (2.0 * k1 ** 2)
        open_channel = loss < w
        k2 = (w - loss[open_channel]) / c_light
        q_n = np.sqrt(k1 ** 2 + k2 ** 2 - 2.0 * k1 * k2 * cos_angle)
        bessel = spherical_jn(l, q_n[:, None] * r[None, :])
        amplitude = np.sum(vec[:, open_channel].T * bessel * ground, axis=1)
        fixed_angle[w] += (2 * l + 1) * np.sum(k2 / k1 * amplitude ** 2)
h_formula = 1.0 - (1.0 + q_h ** 2 / 4.0) ** (-4)
assert abs(fixed_q - h_formula) < 2e-3       # finite-difference error
assert abs(mean_loss / q_h ** 2 - 1.0) < 0.01
for w in photon_energies:
    predicted = 2.0 * q_h ** 2 / w
    # the next order in loss/photon energy is a few percent of this change
    assert abs((fixed_q - fixed_angle[w]) / predicted - 1.0) < 0.05

# ---------------------------------------------------------------------------
# Beryllium: Hartree-Fock determinant and full configuration interaction.
# ---------------------------------------------------------------------------


def hartree_fock(s_exponents, p_exponents):
    basis = [[0, [float(a), 1.0]] for a in s_exponents]
    basis += [[1, [float(a), 1.0]] for a in p_exponents]
    mol = gto.M(atom="Be 0 0 0", basis={"Be": basis}, spin=0, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf


def plane_wave_matrix(mol, q):
    """Analytic <a|exp(i q z)|b> for s and p Gaussians on one centre."""
    expo, kind = [], []                      # kind: 0 = s, 1 2 3 = x y z
    for shell in range(mol.nbas):
        a = mol.bas_exp(shell)[0]
        kinds = [0] if mol.bas_angular(shell) == 0 else [1, 2, 3]
        expo += [a] * len(kinds)
        kind += kinds
    expo, kind = np.array(expo), np.array(kind)
    norm = (2 * expo / np.pi) ** 0.75 * np.where(kind > 0, 2 * np.sqrt(expo), 1)
    p = expo[:, None] + expo[None, :]
    gauss = np.outer(norm, norm) * (np.pi / p) ** 1.5 * np.exp(-q * q / (4 * p))
    ka, kb = kind[:, None], kind[None, :]
    factor = np.zeros(p.shape, dtype=complex)
    factor += (ka == 0) * (kb == 0)
    factor += ((ka == 0) * (kb == 3) + (ka == 3) * (kb == 0)) * 1j * q / (2 * p)
    factor += (ka == kb) * (ka > 0) / (2 * p)
    factor -= (ka == 3) * (kb == 3) * q * q / (4 * p * p)
    return gauss * factor


def orbital_matrix(mol, coeff, q):
    return coeff.T @ plane_wave_matrix(mol, q) @ coeff


def scattering(dm1, dm2, m):
    """Elastic and inelastic strength from one- and two-particle matrices."""
    n = m.shape[0]
    elastic = abs(np.sum(dm1 * m)) ** 2
    pair = (m.ravel() @ dm2.reshape(n * n, n * n) @ m.conj().ravel()).real
    return elastic, np.trace(dm1) + pair - elastic


def determinant_inelastic(m):
    return 4.0 - 2.0 * np.sum(abs(m[:2, :2]) ** 2)


mol, mf = hartree_fock(0.05 * 3.0 ** np.arange(10), 0.08 * 3.0 ** np.arange(3))
coeff = mf.mo_coeff
n_orb = coeff.shape[1]
assert np.allclose(plane_wave_matrix(mol, 0.0), mol.intor("int1e_ovlp"),
                   atol=1e-10)

h_mo = coeff.T @ mf.get_hcore() @ coeff
solver = fci.direct_spin1.FCI()
solver.verbose = 0
solver.conv_tol = 1e-9
solver.max_cycle = 100
e_fci, ci = solver.kernel(h_mo, ao2mo.kernel(mol, coeff), n_orb, (2, 2))
e_fci += mol.energy_nuc()
assert np.all(solver.converged) and e_fci < mf.e_tot
dm1_ci, dm2_ci = fci.direct_spin1.make_rdm12(ci, n_orb, (2, 2))
single = np.zeros_like(ci)
single[0, 0] = 1.0
dm1_hf, dm2_hf = fci.direct_spin1.make_rdm12(single, n_orb, (2, 2))

mol_big, mf_big = hartree_fock(0.03 * 2.4 ** np.arange(14), [])
radius = np.linspace(1e-6, 30.0, 12001)
points = np.column_stack([0 * radius, 0 * radius, radius])
occ_values = mol.eval_gto("GTOval_sph", points) @ coeff[:, :2]

q_table = [0.25, 0.5, 1.0, 2.0, 4.0]
rows, basis_error = [], 0.0
turn = np.array([[np.cos(0.6), -np.sin(0.6)], [np.sin(0.6), np.cos(0.6)]])
for q in q_table:
    m = orbital_matrix(mol, coeff, q)
    occ = m[:2, :2].real
    elastic, inel_from_pairs = scattering(dm1_hf, dm2_hf, m)
    inel = determinant_inelastic(m)
    assert abs(inel - inel_from_pairs) < 1e-9
    wave = 4 * np.pi * radius ** 2 * np.sinc(q * radius / np.pi)
    for i in range(2):
        for j in range(2):
            value = simpson(occ_values[:, i] * occ_values[:, j] * wave, x=radius)
            assert abs(value - occ[i, j]) < 1e-5
    rotated = turn.T @ occ @ turn
    assert abs(np.sum(rotated ** 2) - np.sum(occ ** 2)) < 1e-12
    no_cross = 4.0 - 2.0 * (occ[0, 0] ** 2 + occ[1, 1] ** 2)
    el_ci, inel_ci = scattering(dm1_ci, dm2_ci, m)
    m_big = orbital_matrix(mol_big, mf_big.mo_coeff, q)
    basis_error = max(basis_error, abs(determinant_inelastic(m_big) - inel))
    rows.append((q, occ[0, 0], occ[1, 1], abs(occ[0, 1]), elastic, inel,
                 no_cross, el_ci, inel_ci))
assert basis_error < 0.01
assert abs(mf_big.e_tot - mf.e_tot) * 2 < 0.02
rotated_diag = []
m_one = orbital_matrix(mol, coeff, 1.0)[:2, :2].real
rotated_diag = np.diag(turn.T @ m_one @ turn)
no_cross_rotated = 4.0 - 2.0 * np.sum(rotated_diag ** 2)
assert abs(no_cross_rotated - rows[2][6]) > 1e-3
assert abs(determinant_inelastic(orbital_matrix(mol, coeff, 30.0)) - 4) < 0.01

# Small q: fluctuation of the summed coordinate, from dipole integrals.
z = coeff.T @ mol.intor("int1e_r")[2] @ coeff
zz = coeff.T @ mol.intor("int1e_rr").reshape(9, n_orb, n_orb)[8] @ coeff
fluctuation = {}
q_small = 0.02
for name, dm1, dm2 in (("HF", dm1_hf, dm2_hf), ("FCI", dm1_ci, dm2_ci)):
    one_part = np.sum(dm1 * zz)
    pair_part = z.ravel() @ dm2.reshape(n_orb ** 2, -1) @ z.ravel()
    variance = one_part + pair_part - np.sum(dm1 * z) ** 2
    slope = scattering(dm1, dm2, orbital_matrix(mol, coeff, q_small))[1]
    assert abs(slope / q_small ** 2 / variance - 1.0) < 0.01
    fluctuation[name] = (one_part, pair_part, variance)
assert abs(fluctuation["HF"][1]) < 1e-8 and fluctuation["FCI"][1] < -1e-3

# ---------------------------------------------------------------------------
# Numbers for the text
# ---------------------------------------------------------------------------
print("LATTICE, 3 fermions, 7 sites, q = %.1f per spacing" % q_lat)
print("interacting: S_tot, sum over final states = %.6f" % tot_int)
print("interacting: S_tot, from pair separations = %.6f" % tot_pair)
print("interacting: true S_inel = %.6f" % inel_int)
print("interacting: exchange formula (not valid) = %.6f" % inel_wrong)
print("noninteracting: S_inel, final states = %.6f" % inel_free)
print("noninteracting: S_inel, determinant = %.6f" % inel_det)
print("HYDROGEN, q = %.1f 1/bohr" % q_h)
print("S_inel, sum over discretized states = %.5f" % fixed_q)
print("S_inel, closed formula = %.5f" % h_formula)
print("energy-weighted sum = %.4f Ry (sum rule %.4f Ry)"
      % (mean_loss, q_h ** 2))
for w in photon_energies:
    angle = np.degrees(2 * np.arcsin(q_h * c_light / (2 * w)))
    print("photon %.0f Ry (%.2f keV), angle %.2f deg:"
          % (w, w * rydberg_ev / 1000, angle))
    print("  fixed-angle signal %.5f, drop %.5f, predicted %.5f"
          % (fixed_angle[w], fixed_q - fixed_angle[w], 2 * q_h ** 2 / w))
print("BERYLLIUM, 10 s and 3 p Gaussian shells, N = %d" % mol.nelectron)
print("HF energy = %.4f Ry; 14 s shells: %.4f Ry"
      % (2 * mf.e_tot, 2 * mf_big.e_tot))
print("FCI energy, same s,p basis = %.4f Ry" % (2 * e_fci))
print("largest HF S_inel change with 14 s shells = %.5f" % basis_error)
print("HF form factors (q in 1/bohr, rest dimensionless)")
print("   q     f_11     f_22    |f_12|   elastic")
for row in rows:
    print("%5.2f %8.5f %8.5f %8.5f %9.5f" % row[:5])
print("Inelastic and FCI values (q in 1/bohr, rest dimensionless)")
print("   q   HF inel  no cross  FCI elas  FCI inel")
for row in rows:
    print("%5.2f %8.5f %9.5f %9.5f %9.5f" % ((row[0],) + row[5:]))
print("q = 1 1/bohr: HF S_tot = %.5f" % (rows[2][4] + rows[2][5]))
print("q = 1: no-cross value after 0.6 rad rotation = %.5f" % no_cross_rotated)
print("1 1/bohr = %.5f 1/angstrom" % (1e-10 / bohr))
print("r_e^2 = %.6f barn" % (r_e ** 2 / 1e-28))
print("q = 1: HF inelastic, polarization factor 1 = %.5f barn/sr"
      % (rows[2][5] * r_e ** 2 / 1e-28))
print("q = 1, photon 1000 Ry: 2 N q^2/photon energy = %.5f"
      % (2 * mol.nelectron / 1000.0))
print("Small-q coefficient of S_inel, in bohr^2")
for name in ("HF", "FCI"):
    print("%-3s one-electron %.4f, pair %.4f, total %.4f"
          % ((name,) + tuple(x + 0.0 if abs(x) > 1e-8 else 0.0
                             for x in fluctuation[name])))
print("no test failed")
```

Running it gives:

```
LATTICE, 3 fermions, 7 sites, q = 0.9 per spacing
interacting: S_tot, sum over final states = 1.457714
interacting: S_tot, from pair separations = 1.457714
interacting: true S_inel = 1.255364
interacting: exchange formula (not valid) = 1.686066
noninteracting: S_inel, final states = 1.537471
noninteracting: S_inel, determinant = 1.537471
HYDROGEN, q = 2.0 1/bohr
S_inel, sum over discretized states = 0.93760
S_inel, closed formula = 0.93750
energy-weighted sum = 3.9977 Ry (sum rule 4.0000 Ry)
photon 500 Ry (6.80 keV), angle 66.48 deg:
  fixed-angle signal 0.92194, drop 0.01566, predicted 0.01600
photon 1000 Ry (13.61 keV), angle 31.81 deg:
  fixed-angle signal 0.92978, drop 0.00782, predicted 0.00800
BERYLLIUM, 10 s and 3 p Gaussian shells, N = 4
HF energy = -29.1426 Ry; 14 s shells: -29.1455 Ry
FCI energy, same s,p basis = -29.2665 Ry
largest HF S_inel change with 14 s shells = 0.00180
HF form factors (q in 1/bohr, rest dimensionless)
   q     f_11     f_22    |f_12|   elastic
 0.25  0.99758  0.91618  0.00169  14.64991
 0.50  0.99036  0.70879  0.00661  11.54848
 1.00  0.96229  0.26716  0.02410   6.04626
 2.00  0.86161 -0.01654  0.06702   2.85658
 4.00  0.58709  0.00900  0.09307   1.42133
Inelastic and FCI values (q in 1/bohr, rest dimensionless)
   q   HF inel  no cross  FCI elas  FCI inel
 0.25  0.33089   0.33090  14.71209   0.23754
 0.50  1.03343   1.03360  11.71128   0.78491
 1.00  2.00291   2.00523   6.19533   1.77867
 2.00  2.49675   2.51472   2.85464   2.48837
 4.00  3.27583   3.31048   1.41355   3.26774
q = 1 1/bohr: HF S_tot = 8.04917
q = 1: no-cross value after 0.6 rad rotation = 2.44560
1 1/bohr = 1.88973 1/angstrom
r_e^2 = 0.079408 barn
q = 1: HF inelastic, polarization factor 1 = 0.15905 barn/sr
q = 1, photon 1000 Ry: 2 N q^2/photon energy = 0.00800
Small-q coefficient of S_inel, in bohr^2
HF  one-electron 5.7930, pair 0.0000, total 5.7930
FCI one-electron 5.5048, pair -1.4283, total 4.0765
no test failed
```
